Electric field at a sharp metal edge and its mesh-dependent peak

**1. The decision: refine the mesh, or change the model?**

A field solver has been run on two metal lines separated by an air gap. It reports a peak field at a line edge, and that number is to be compared with a breakdown limit. A second run with half the mesh spacing gives a peak about 25 % higher. One must decide whether to keep refining or to change the model.

If the edge is drawn as a perfect right angle, refinement does not help. The continuum field has no finite maximum there, and the reported peak measures the mesh spacing. The model needs an edge radius, or the quantity reported must be one that converges, such as the capacitance or the field at a stated distance from the edge.

The assumptions are these. The lines are long, so the problem is two-dimensional. The metal is a perfect conductor with flat faces meeting at 90°. The space around the edge is free of charge and, until section 7, filled with one uniform dielectric. Fields are static. SI formulas are used, with lengths in nm and fields in MV/cm.

**2. The local solution**

Let r be the distance from the edge and θ the angle from one metal face, measured through the dielectric. The metal fills an angle π/2, so the dielectric occupies 0 < θ < 3π/2. Let u be the metal potential minus the local potential φ. Then u = 0 on both faces, E = −∇φ = ∇u, and

∂²u/∂r² + (1/r) ∂u/∂r + (1/r²) ∂²u/∂θ² = 0.

Insert u = r^ν f(θ). The radial terms give [ν(ν − 1) + ν] r^(ν−2) f = ν² r^(ν−2) f, so

f″ + ν² f = 0, f(0) = f(3π/2) = 0.

The first boundary condition selects f = sin νθ. The second requires 3πν/2 = mπ, hence

ν = 2m/3, m = 1, 2, 3, …

These sines form a complete set for functions vanishing on both faces. For each m the radial equation also allows r^(−ν). Its squared gradient varies as r^(−2ν−2), and the energy integral ∫ r^(−2ν−2) r dr diverges at r = 0. Finite energy therefore excludes it, leaving

u = A r^(2/3) sin(2θ/3) + B r^(4/3) sin(4θ/3) + …

The field components of the first term are

E_r = ∂u/∂r = (2/3) A r^(−1/3) sin(2θ/3),
E_θ = (1/r) ∂u/∂θ = (2/3) A r^(−1/3) cos(2θ/3).

Since sin² + cos² = 1, the magnitude does not depend on θ:

|E| = (2/3) |A| r^(−1/3), to leading order as r → 0.

Local analysis gives the exponent, while the distant electrodes set A. If every other electrode lies below the metal potential, the maximum principle gives u > 0 throughout the dielectric. All terms with m ≥ 2 change sign with θ, so none of them can lead, and A > 0. If instead the surroundings make u odd about the bisector of the edge, A = 0. The next term then gives a field proportional to r^(1/3), which vanishes at the edge.

For a general dielectric angle ω the same steps give ν = π/ω and |E| ∝ r^(π/ω − 1). A flat face, ω = π, has a finite field. An inner corner, ω = π/2, has a field that vanishes linearly. The divergence belongs to edges that project into the dielectric, ω > π.

**3. What remains finite**

For permittivity ε, the leading field energy per unit length within distance r is

W(r) = (ε/2)(3π/2) ∫₀^r (4/9) A² ρ^(−2/3) ρ dρ
= (ε/2)(3π/2)(4/9)(3/4) A² r^(4/3)
= (π/4) ε A² r^(4/3).

The charge within distance r on the two faces has magnitude

2ε ∫₀^r (2/3) |A| ρ^(−1/3) dρ = 2ε |A| r^(2/3).

Both vanish as r → 0. The infinite field therefore does not make the capacitance infinite.

**4. The coefficient for two lines**

Two lines at +V/2 and −V/2 face each other across a gap g = 2d. By antisymmetry the midplane is at zero potential, so one half suffices. Let y be the distance from the midplane, and let the positive line fill x ≤ 0, y ≥ d. Its sidewall is y = d, x < 0, and its top face is x = 0, y > d. In this idealization the lines are infinitely deep and wide.

Write z = x + iy. We map the upper half of a w-plane onto the dielectric, with w > 0 going to the midplane and w < 0 to the metal. Take

dz/dw = C √(w + 1)/w, C > 0.

The phase of dz/dw gives the direction of the boundary. For w > 0 it is 0, so the image runs along +x. For −1 < w < 0 it is −π, so the image runs along −x, which is the sidewall. For w < −1 it is π/2 − π = −π/2, so the image runs down the top face towards the edge, reached at w = −1. The boundary is traversed once, so the interiors correspond one to one.

With s = √(w + 1), w = s² − 1 and dw = 2s ds,

dz = 2C s²/(s² − 1) ds = 2C [1 + 1/(s² − 1)] ds.

Using 1/(s² − 1) = ½[1/(s − 1) − 1/(s + 1)],

z = C [2s + ln((s − 1)/(s + 1))].

An integration constant could be added. Its imaginary part is zero because real s > 1 must give y = 0. At the edge s = 0, and the logarithm, continued from the upper half plane, is iπ. The edge lies at z = id, so the real part of the constant is zero too, and C = d/π.

The function arg w is harmonic, equal to 0 on the midplane and π on the metal. Therefore

φ = (V/2π) arg w = Im[(V/2π) ln w].

The field magnitude is the modulus of the derivative of this complex potential:

|E| = (V/2π) |1/w| |dw/dz| = (V/2π) |1/w| |w|/(C|s|) = V/(2d|s|).

With the nominal field E₀ = V/g,

|E| = E₀/|s|.

Deep in the gap w → 0 and s → 1, so |E| → E₀, as it should.

Near the edge, s²/(s² − 1) = −s² − s⁴ − …, and integration gives

z − id = −(2d/π)(s³/3 + s⁵/5 + …).

To leading order r = (2d/3π)|s|³. Solving for 1/|s| and using 2d = g,

|E| = E₀ [g/(3πr)]^(1/3), r ≪ g.

Now take g = 20 nm and V = 1 V, so E₀ = 0.500 MV/cm. At r = 1 nm,

|E| = 0.500 × (20/9.425)^(1/3) = 0.500 × 1.285 = 0.643 MV/cm.

For comparison, the full map is evaluated along the curve arg s = π/4. This curve leaves the edge along the bisector and then bends away from the gap, by about 20° at 1 nm and 38° at 3 nm. At r = 1 nm it gives 0.624 MV/cm, so the edge law is 3 % high there. On the straight bisector the agreement is closer, because the field of the B term is perpendicular to the leading field and changes its magnitude only at second order. Along the curve arg s = π/4, the edge law and the full map give 1.384 and 1.382 MV/cm at 0.1 nm. At 3 nm they give 0.446 and 0.397 MV/cm, and the edge law is 12 % high. The error depends on direction and changes sign. At 1 nm the edge law is 0.1 % high on the straight bisector, 11.5 % low on the sidewall and 12.7 % high on the top face. At 3 nm it is 0.5 % high, 22 % low and 28 % high in the same three directions.

**5. What the mesh reports**

Consider the five-point scheme on a square mesh of spacing h, with a node on the edge. Each free node takes the average of its four neighbours. Written in node numbers, these equations contain no length. Many cells from the edge, but still at r ≪ g, the discrete solution should join A r^(2/3) sin(2θ/3). With r = h × (distance in cells), this outer form is h^(2/3) times a function of node numbers. By linearity the whole edge solution scales in the same way:

u(node i, j) = A h^(2/3) G(i, j),

where G depends on the scheme but not on h. The field read from one cell next to the edge is a difference of u divided by h, hence

E_mesh = K E₀ [g/(3πh)]^(1/3),

with K a number belonging to the scheme. Halving h multiplies the result by 2^(1/3) = 1.260. The joining of inner and outer solutions is a scaling argument, so it needs a numerical test.

For a pure wedge with the r^(2/3) solution imposed on a distant boundary, the scheme gives K = 1.173. A separate calculation of the air gap, at h = 0.15625 nm, should then give

E_mesh = 1.1731 × 0.500 × [20/(3π × 0.15625)]^(1/3) = 1.399 MV/cm.

The gap calculation gives 1.399 MV/cm for the mean of the two cells that start at the edge, one towards the midplane and one away from the line top. The prediction and the result differ by 0.05 %. This is about the uncertainty of K itself, which falls from 1.1731 to 1.1727 as the wedge mesh is refined.

The exact local solution evaluated at those neighbours, θ = π/2 and θ = π, has the drop A h^(2/3) × √3/2. Divided by h and by (2/3) A h^(−1/3), this is 1.299. The discrete drop is thus 10 % below the exact one at the nearest node, and in the scaling regime refinement does not reduce this relative error.

The reported maximum, as distinct from the mean, behaves as follows:

h = 1.250 nm: 0.758 MV/cm
h = 0.625 nm: 0.927 MV/cm
h = 0.313 nm: 1.146 MV/cm
h = 0.156 nm: 1.427 MV/cm

The last ratio is 1.245, slightly below 1.260. The B term accounts for the difference. Its angular factor sin(4θ/3) is +√3/2 at θ = π/2 and −√3/2 at θ = π. It cancels in the mean but raises the larger cell by a fraction proportional to h^(2/3). At the finest mesh that fraction is 1.4269/1.3987 − 1 = 0.020. At twice the spacing it should be 0.020 × 2^(2/3) = 0.032. The expected ratio is 1.260 × 1.020/1.032 = 1.245, as found. The growth exponent of the mean is 0.333.

The energy behaves differently. Away from the edge, the gradient error of a piecewise linear solution is of order h times the second derivative, or hA r^(−4/3). The solution minimizes the energy, so the energy error is quadratic in this:

∫ h² A² r^(−8/3) r dr, from r ≈ h upwards, ∝ A² h^(4/3).

The few cells at the edge contribute the same order, by section 3. Successive energy changes should therefore shrink by 2^(4/3) = 2.520 per halving, and the calculation gives 2.526. The last halving changes the energy by −0.028 % while raising the peak by 25 %. The energy here is that of the computed region, which reaches 30 nm into the gap and 40 nm outwards. At fixed bias the capacitance is proportional to the energy, so a converged capacitance says nothing about convergence of the peak field.

**6. A rounded edge has a finite peak**

An equipotential can be replaced by a metal surface without changing the field outside it. In the local solution, the surface u = c > 0 is

r(θ) = r₀ [sin(2θ/3)]^(−3/2), r₀ = (c/A)^(3/2).

Its point nearest the original edge is at θ = 3π/4. With η = θ − 3π/4,

sin(2θ/3) = cos(2η/3) ≈ 1 − 2η²/9,
r ≈ r₀ (1 + η²/3).

There r′ = 0 and r″ = 2r₀/3. The polar curvature formula gives

1/R = (r² + 2r′² − r r″)/(r² + r′²)^(3/2) = (1 − 2/3)/r₀ = 1/(3r₀).

Thus R = 3r₀. The field is largest where r is smallest, so setting r = R/3 in the edge law gives

E_peak = E₀ [g/(πR)]^(1/3), R ≪ g.

A circular fillet has another numerical factor, but the same power of R: for any fixed edge shape, R is the one length in the local problem.

For a radius that is not very small, use the full map. Let the new surface be arg w = π(1 − δ), with 0 < δ < ½, and let q = sin πδ. Since |s|² = |w + 1|, the field is largest where this ray passes closest to w = −1. That distance is q, at |w| = √(1 − q²), hence

E_peak = E₀/√q.

To find the radius there, write w = ρe^(iα) with α fixed. Then dz/dρ = e^(iα) C s/w = C s/ρ. The tangent angle is arg s = ½ arg(w + 1). At the closest point w moves at right angles to w + 1, so the tangent turns at the rate 1/(2q) per unit ρ, in magnitude. Dividing by the speed C√q/ρ gives

1/R = ρ/(2C q^(3/2)),
R = (g/π) q^(3/2)/√(1 − q²).

For small q this reduces to the previous law. Here g belongs to the parent sharp geometry. Deep in the gap the potential is linear, so the actual gap is g(1 − δ), the bias falls by the same factor, and E₀ is unchanged. Far from the gap the tangent angle arg s tends to (π/2)(1 − δ), so the top face of this surface is tilted by πδ/2 from that of the sharp line.

For an actual gap of 20 nm and R = 1 nm, δ = 0.0862. Then g = 20/0.9138 = 21.89 nm and q = sin(0.2707) = 0.2674. The radius formula returns

R = 6.967 × 0.1383/0.9636 = 1.00 nm,

and the peak is

E_peak = 0.500/√0.2674 = 0.967 MV/cm = 96.7 MV/m.

The small-radius law with g = 20 nm gives 0.927 MV/cm, 4 % lower. Both values belong to the equipotential shape, whose top face is here tilted by about 8°. They should not be used for flat faces joined by a circular fillet, which needs its own calculation.

A mesh can converge to this peak if it resolves R. Suppose the field is read from one diagonal cell, of length ℓ = √2 h, starting at the apex. Expanding the exact drop gives

A[(r₀ + ℓ)^(2/3) − r₀^(2/3)]/ℓ ≈ (2/3) A r₀^(−1/3) [1 − ℓ/(6r₀)].

With r₀ = R/3 the bracket is 1 − 0.71 h/R. A solution with the curved wall cutting through the cells gives 0.963 of the true peak at R/h = 17 and 0.981 at R/h = 34. The formula gives 0.958 and 0.979. For R = 1 nm, this edge shape and this way of reading the field, an error near 2 % requires h ≈ 0.03 nm close to the edge.

The two peak laws can also be equated. A sharp edge on a mesh reports the leading-order peak of a rounded edge of this equipotential shape with R = 3h/K³ = 1.9h. The mesh thus supplies a radius of about two cells, which has nothing to do with the fabricated one.

**7. A dielectric cap changes the exponent**

Let air fill the gap and let a cap of relative permittivity k cover the line tops and bridge the gap. Measured from the sidewall, air occupies 0 < θ < π/2 and the cap π/2 < θ < 3π/2. The functions that vanish on the metal are

f = a sin νθ in air, f = b sin[ν(3π/2 − θ)] in the cap.

Continuity of potential and of normal displacement at θ = π/2 requires

a sin(νπ/2) = b sin(νπ),
a cos(νπ/2) = −k b cos(νπ).

Dividing the second equation by the first gives cot(νπ/2) = −k cot(νπ). Put c = cot(νπ/2), for which cot(νπ) = (c² − 1)/(2c). Then

2c² + k(c² − 1) = 0, c² = k/(k + 2),

and the lowest root is

ν = (2/π) arctan √(1 + 2/k).

For k = 1, arctan √3 = π/3 and ν = 2/3 is recovered. As k → ∞, ν → 1/2, so the field exponent approaches −1/2. For k = 5, a rough value for a SiCN-like cap, ν = 0.553 and |E| ∝ r^(−0.447). A mesh halving then raises the peak by 2^0.447 = 1.36 in the scaling regime. The gap calculation with this cap gives a growth exponent of 0.440 at its last halving. At h = 0.156 nm its peak is 2.34 MV/cm, against 1.43 MV/cm without the cap, with bias, gap and mesh held fixed. In this calculation the cap fills the whole 40 nm above the line tops. The exponent is local and holds for a thin cap at distances well below its thickness, but the coefficient changes: a cap 5 nm thick gives 1.9 MV/cm with air above it and 2.16 MV/cm with relative permittivity 3 above it.

Rounding the metal does not always remove this divergence. Close to a smooth metal surface the total dielectric angle is π. If air occupies an angle β and the cap π − β, the same two conditions give

cot(νβ) = −k cot[ν(π − β)].

For β = π/2 the lowest root is ν = 1 and the field is finite. For k = 5 and β = π/4 it is ν = 0.784, so the field still diverges as r^(−0.22) at the line where air, cap and metal meet.

**8. The model beside a real air gap**

A gap of 20 nm and a bias of 1 V are of the rough size met in dense copper interconnects. The assumption of a single dielectric around a sharp edge fails in kind, since a cap meeting the edge changes the exponent. At the finest mesh spacing it raises the reported peak by a factor 1.6 for a thick cap and by 1.3 to 1.5 for the 5 nm caps of section 7. If a dielectric liner wraps the whole edge, the exponent returns to −1/3 at distances well below the liner thickness, with a different A. Finite line size alone matters less. For lines 20 nm wide and 40 nm high in an array of alternating bias, the edge-cell field is 5 % higher than for the ideal lines at the same mesh spacing, with no other conductor nearby. A neighbouring metal level can change A much more. With a metal plane 20 nm above the line tops, in one uniform dielectric, the rise is 9 % if the plane is at the mid potential and 57 % if it is at the potential of the neighbouring line.

The perfect-conductor assumption has a limit too. A free-electron estimate with a rough copper density gives a screening length of 0.055 nm, which is 5.5 % of the 1 nm radius. Its effect on the peak is not calculated here. At distances comparable with atomic spacings, a few tenths of a nm, neither the smooth metal surface nor the r^(−1/3) law can be taken literally. The finest meshes above are already in that range.

At 1 V, electron transport straight across the gap is negligible in simple estimates. With a rough work function of 4.5 eV and a uniform field, the tunnelling probability is roughly 10^(−178) without the image force, and 10^(−172) with it. An electron crossing from rest gains 1 eV, well below a rough gas ionization energy of 12 eV. These estimates do not cover leakage along dielectric surfaces or damage in the cap. Line ends, where three metal faces meet, and rough edges need a three-dimensional treatment.

For a comparison with a breakdown limit, a peak at a rounded edge in one dielectric should therefore be quoted with the edge shape, its radius and a mesh study in which h is well below that radius. A limit measured in a nearly uniform field need not apply to such a local peak. If a boundary between dielectrics meets the metal, the permittivities and the contact angle are needed too. Where the ideal field diverges at that contact, the field at a stated distance and direction is the quantity to quote. The remaining computed values are in the numerical output below.

Values computed for the example and the checks

```
gap 20.0 nm, bias 1.0 V, nominal field 0.500 MV/cm
potential power nu, one dielectric: 0.66667
coefficient (2/(3 pi))^(1/3) of (d/r)^(1/3): 0.5965
r = 0.1 nm: edge law 1.384, full map 1.382 MV/cm
r = 1.0 nm: edge law 0.643, full map 0.624 MV/cm
r = 3.0 nm: edge law 0.446, full map 0.397 MV/cm
sharp edge, mesh spacing and reported peak:
  h = 1.25000 nm: peak 0.7582 MV/cm
  h = 0.62500 nm: peak 0.9269 MV/cm
  h = 0.31250 nm: peak 1.1460 MV/cm
  h = 0.15625 nm: peak 1.4269 MV/cm
peak ratio at last halving: 1.2451
ideal ratio 2^(1/3): 1.2599
growth exponent, peak: 0.3162
growth exponent, mean of two edge cells: 0.3328
scheme factor K from pure wedge: 1.1731
finest mesh, mean edge-cell field: 1.3987 MV/cm
finest mesh, predicted from K: 1.3994 MV/cm
largest potential error against map: 7.2e-04 of half bias
energy change at last halving: -0.028 %
ratio of successive energy changes: 2.526
ideal energy ratio 2^(4/3): 2.520
rounded edge, one-cell peak / true peak:
  R/h = 4.24: 0.8847
  R/h = 8.49: 0.9329
  R/h = 16.97: 0.9630
  R/h = 33.94: 0.9805
edge radius R: 1.0 nm
rounded peak, small-R law: 0.9267 MV/cm
rounded peak, full map: 0.9668 MV/cm
rounded peak, full map: 96.68 MV/m
equipotential fraction delta: 0.08618
radius found by differentiation: 1.0001 nm
cap relative permittivity (rough): 5.0
cap: nu 0.55330, formula 0.55330
cap: field exponent nu - 1 = -0.4467
cap: mesh growth exponent 0.4397
cap: peak at h = 0.15625 nm: 2.3366 MV/cm
finite lines: edge field / ideal edge field 1.0495
electron density (rough): 8.5e+28 m^-3
metal screening length: 0.0553 nm
screening length / edge radius: 0.0553
work function (rough): 4.5 eV
log10 of gap tunnelling probability: -177.9
gas ionization energy (rough): 12.0 eV
energy gained in gap / ionization energy: 0.083
```
